Why a Shifted Gaussian Defect Band Traps Far Less Charge

Two p-channel transistors carry the same gate stack: 0.8 nm of SiO₂ under 2 nm of HfO₂, with 8 × 10¹² hole traps per cm² in the SiO₂. Both are stressed at the same SiO₂ field, 6 MV/cm, at 400 K. In the model solved below, trapping moves the threshold of the silicon device by 16.2 mV and that of the germanium device by 0.70 mV. Not one defect has been removed. The two differ in a single respect: the mean energy needed to bring a hole from the channel to a trap is 0.6 eV in one and 0.9 eV in the other. Why does raising an energy by one half reduce the threshold shift by a factor of 23?

**What the density does not say**

Let E be the free energy needed to move a hole from the channel Fermi level onto a given trap; call it the cost. A trap has two states, neutral and positively charged, with relative weights 1 and exp(−E/kT). In equilibrium with the channel it is charged with probability

f(E) = exp(−E/kT)/[1 + exp(−E/kT)] = 1/[1 + exp(E/kT)].

A trap with E well above kT stays neutral, and one with E well below −kT is charged. The total density counts both kinds alike.

The disordered oxide spreads the costs. Take a Gaussian of mean u and standard deviation σ,

G(E) = exp[−(E−u)²/2σ²]/(σ√(2π)),

whose area is 1 wherever its centre lies. The charged fraction is

P(u) = ∫ G(E) f(E) dE.

Moving the band changes u and leaves the density N untouched. The question is how fast P falls with u.

**The cold limit: an area under a tail**

When kT is small, f is a step: 1 for E < 0 and 0 for E > 0. With y = (u−E)/σ,

P = ∫₋∞⁰ G dE = ∫_z^∞ n(y) dy ≡ Q(z),  z = u/σ,  n(y) = exp(−y²/2)/√(2π).

Trapping thus measures the area of the band beyond the Fermi level. For large z, write n = (1/y)(yn) and integrate by parts, using ∫yn dy = −n:

Q(z) = n(z)/z − ∫_z^∞ n(y)/y² dy.

The last integral is smaller than Q/z², so Q ≈ n(z)/z to leading order. Moving the band from u to u+δ then divides the charge by

P(u)/P(u+δ) ≈ (1 + δ/u) exp[(2uδ + δ²)/2σ²].

The exponent contains the product uδ. Within the tail, the same displacement therefore buys more the farther away the band already is.

**The slope at any temperature**

The growing return does not depend on the cold limit. Define the logarithmic slope s = −d ln P/du. Substituting E = u + σy gives P = ∫n(y) f(u+σy) dy, so that u appears in f alone. Since df/dE = −f(1−f)/kT,

s = ∫G f(1−f) dE / (kT ∫G f dE) = ⟨1−f⟩/kT,

where ⟨ ⟩ is the average with weight Gf, that is, over the charged traps. Because f > 0, it follows that s < 1/kT.

Differentiating G instead, with ∂G/∂u = (E−u)G/σ², gives a second form of the same slope:

s = (u − ⟨E⟩)/σ².

To see how s changes, take any quantity A(E) that does not contain u. Differentiating numerator and denominator of ⟨A⟩ = ∫AGf dE/∫Gf dE gives

d⟨A⟩/du = [⟨A(E−u)⟩ − ⟨A⟩⟨E−u⟩]/σ² = Cov(A,E)/σ².

With A = 1−f this becomes

ds/du = Cov(1−f, E)/(σ²kT) > 0.

The sign follows from drawing two charged traps independently: twice the covariance is the average of (A₁−A₂)(E₁−E₂), and both factors have the same sign because 1−f rises with E.

So for a Gaussian band in equilibrium each further equal shift suppresses P by a larger factor than the last, and a shift δ can never do better than exp(δ/kT). At 400 K, 1/kT is 29.0 per eV, and the ceiling for 0.3 eV is about 6000. The width of the band keeps the actual factor far below it.

**How heat softens the tail**

Let C(E) = Q((u−E)/σ) be the fraction of the band with cost below E. Since dC/dE = G, integration by parts gives

P = ∫ C(E) (−df/dE) dE.

The weight −df/dE is even, has unit area, and is a few kT wide. Its second moment follows from the series f = Σ(−1)^(j+1) exp(−jE/kT), j = 1, 2, …, for E > 0:

∫E²(−df/dE) dE = 2·2∫₀^∞ E f dE = 4(kT)² Σ(−1)^(j+1)/j² = π²(kT)²/3.

Expand C about E = 0. The odd term vanishes, and the second derivative in E equals that in u, so

P ≈ Q(u/σ) + (π²/6)(kT)² d²Q(u/σ)/du².

In the tail each derivative brings a factor of about −u/σ², so the expansion parameter is kTu/σ². It needs u well below σ²/kT, which is 1.16 eV for σ = 0.2 eV at 400 K.

In the opposite regime almost all charged traps have positive cost, and f ≈ exp(−E/kT). Completing the square in G exp(−E/kT) gives

P ≈ exp[−u/kT + σ²/2(kT)²],

with the integrand centred at E = u − σ²/kT. The approximation holds when this centre lies several σ above zero. There the slope has reached its ceiling 1/kT, and trapping is thermally activated. Since f < exp(−E/kT) everywhere, the same expression is an upper bound on P at any u.

**From charged traps to a threshold shift**

Under stress the gate is negative, and the interlayer field, of magnitude F, points from the channel towards the gate. A hole at depth x from the channel side of the SiO₂ has gained eFx, so the mean cost there is

u(x) = Δ − eFx.

At rest I neglect the oxide field and take a channel Fermi level farther from the valence band, so that the cost is Δ + φ with φ = 0.4 eV. This φ is a low value: flat band in an n-type body would put it near 1 eV or more. It matters only where charge remains at rest. Bias instability is the difference between the two conditions.

Now place a sheet of M charges e per unit area at depth x, and keep the field at the channel fixed, which keeps the channel charge fixed. In Gaussian units the sheet raises the displacement beyond it by 4πeM. The potential drop to the gate grows by this amount times the remaining thickness over dielectric constant, in both layers:

e|ΔV| = 4πe²M[(t−x)/κ + t_h/κ_h] = (4πe²M/κ)(T−x),  T = t + t_hκ/κ_h.

Here t and κ belong to SiO₂, t_h and κ_h to HfO₂. The gate must go more negative by |ΔV|. Summing over the traps,

e|ΔV| = (4πe²N/κ) ∫₀ᵗ (T−x)[P(Δ−eFx) − P(Δ+φ)] dx.

For Δ = 0.6 eV the rest term has u = 1.0 eV, and the bound above gives P < exp(−29.0 + 16.8) ≈ 5 × 10⁻⁶. It can be dropped here, and more safely still for the shifted band.

The depth integral can be done. Let z₀ = Δ/σ, z₁ = (Δ−eFt)/σ, a = eF/σ, and define

H(z) = ∫_z^∞ Q dy = n(z) − zQ(z),
K(z) = ∫_z^∞ H dy = ½[(1+z²)Q(z) − zn(z)].

The first follows by parts. Differentiating the second gives zQ − n = −H, as required, and K vanishes at infinity. Since H′ = −Q, the derivative of H(z₀−ax) with respect to x is aQ; likewise that of K(z₀−ax) is aH. One integration by parts gives the cold integral

I₀ = ∫₀ᵗ(T−x)Q(z₀−ax) dx
 = [(T−t)H(z₁) − T H(z₀)]/a + [K(z₁) − K(z₀)]/a².

For the thermal term, differentiate twice with respect to Δ, using H″ = n and K″ = Q:

I₂ = (1/σ²){[(T−t)n(z₁) − T n(z₀)]/a + [Q(z₁) − Q(z₀)]/a²},

e|ΔV| ≈ (4πe²N/κ)[I₀ + (π²/6)(kT)²I₂].

**The numbers**

The parameters are σ = 0.2 eV, N = 10²⁰ cm⁻³ = 0.1 nm⁻³, κ = 3.9 and κ_h = 20. Then T = 0.8 + 2 × 3.9/20 = 1.19 nm, eF = 0.6 eV/nm, a = 3 nm⁻¹, and with e² = 1.44 eV nm the prefactor is 4π × 1.44 × 0.1/3.9 = 0.464 eV/nm².

For silicon z₀ = 3 and z₁ = 0.6, so H(z₁) = 0.1687, H(z₀) = 0.0004, K(z₁) = 0.0865 and K(z₀) = 0.0001. Hence

I₀ = (0.39 × 0.1687 − 1.19 × 0.0004)/3 + 0.0864/9 = 0.0314 nm²,

and the cold shift is 0.464 × 0.0314 = 0.0146 eV, or 14.6 mV. The thermal term raises it to 16.2 mV, in agreement with direct integration over energy and depth. With Δ = 0.9 eV the cold value is 0.50 mV, the corrected one 0.675 mV and the direct one 0.697 mV. The formula is 3% low there because the expansion parameter is larger. Heat helps the distant band relatively more, so it weakens the contrast: the suppression is 29 in the cold formula, 25.5 at 300 K and 23.2 at 400 K, with all else fixed.

Successive steps of 0.1 eV, starting from the silicon value, divide the shift by 2.4, 2.8, 3.4, 4.0 and 4.8. This is the growing return derived for a single depth, here seen in the whole layer.

The depths do not contribute alike. At the far side of the SiO₂ the field has lowered the mean cost by 0.48 eV, to 0.12 eV for silicon and 0.42 eV for germanium. The charged fractions there are 0.283 and 0.0226, a ratio of 12.5. Nearer the channel the costs are higher and the slope steeper, so the ratio is larger. Integrated over depth, the trapped density falls from 6.1 × 10¹¹ to 3.0 × 10¹⁰ cm⁻², by a factor of 21. The threshold shift falls by 23, since the weight T−x favours the charge near the channel, which is suppressed most. Even in silicon fewer than 8% of the defects are charged.

**When moving the band does little**

Keep the density and the 0.3 eV shift, but widen the Gaussian to σ = 0.5 eV: the suppression drops to 2.3. The displacement is now smaller than the width, and under stress the Fermi level stays within two standard deviations of the band's centre.

The shape matters too. A Lorentzian with the same full width at half maximum as the original Gaussian gives 2.2. Far from its centre, the fraction beyond the Fermi level falls as 1/u, so the logarithmic slope is about 1/u and decreases with distance. Such a tail also leaves many traps charged at rest; without subtracting them the ratio would be smaller still. Sharp suppression therefore needs a fast tail as well as a displacement.

The direction also matters. Since f(−E) = 1 − f(E), a Gaussian band obeys P(−u) = 1 − P(u). A band moved far to negative cost stops responding to bias because it is full. For Δ = −1.2 eV, with the field of the trapped charge left out, the bias-driven change is only 0.02 mV, but the charge present at rest offsets the threshold by 293 mV. This is the fully charged layer: 0.464 × (1.19 × 0.8 − 0.8²/2) = 0.293 eV. Such a device is displaced, and it is stable only while the band stays full at rest, that is, while Δ + φ lies several σ below zero; here it is −0.8 eV, four σ. With φ = 1.2 eV the cost at rest would be zero, half the traps would empty by the symmetry above, and the bias-driven change would be half of 293 mV.

A higher field undoes part of the benefit. At 9 MV/cm, close to breakdown, the cost is lowered by 0.72 eV across the SiO₂, and with both values of Δ held fixed the suppression falls to 7.9. The silicon band has then been pulled past its centre at the far side, where it begins to saturate, while the shifted band is still climbing its tail. Between 6 and 9 MV/cm the small shift therefore grows by a factor three times that of the large one, and a field law measured on one stack does not carry over to the other. In a real channel Δ itself falls with field, as the hole Fermi level moves deeper into the band and the drop across a silicon cap grows, so the suppression at high field is lower still.

**Finite stress time**

So far every trap had time to reach equilibrium. Let a coordinate q describe the relaxation of the atoms around a trap, with energy Sq² when neutral and S(q−1)² + E when charged. The curves cross where

Sq² = Sq² − 2Sq + S + E, so q = (S+E)/2S.

The capture barrier is Sq² = (S+E)²/4S. The emission barrier is lower by E, which makes it (S−E)²/4S. With a common prefactor r(x) = ν exp(−2λx) for tunnelling, the two rates have the ratio exp(−E/kT), as equilibrium demands. An initially empty trap is charged after time τ with probability f(E)[1 − exp(−Rτ)], where R is the sum of the rates:

R = 2r(x) exp[−(S²+E²)/4SkT] cosh(E/2kT).

Its logarithmic derivative is [tanh(E/2kT) − E/S]/2kT. For S much larger than kT this is positive from E = 0 almost up to E = S, and R is even in E. Among traps with |E| below S, relaxation is therefore slowest at E = 0.

That is where the charged traps of the shifted band gather. From ⟨E⟩ = u − σ²s, with slopes of 5.71 and 11.3 per eV at the far side, their mean cost is −0.11 eV in silicon and −0.03 eV in germanium. They also lie deeper on average, because suppression is strongest near the channel. Both effects slow them.

Take ν = 10¹³ s⁻¹, a barrier B = 4.5 eV and a mass m of 0.4 electron masses, so that λ = √(2mB)/ħ = 6.87 nm⁻¹; all are rough values. For S = 2.5 eV the slowest traps, at x = 0.8 nm and E = 0, relax at 2 × 10¹³ × exp(−11.0 − 18.1) ≈ 4.5 s⁻¹. A stress of 1000 s reaches the equilibrium suppression of 23, while 1 ms gives 52. For S = 4 eV the same estimate gives about 10⁻⁴ s⁻¹, and 1000 s is too short: the suppression is 31. In the two cases that fall short of equilibrium, the kinetics strengthen the contrast.

**The real germanium channel**

Silicon-capped germanium and silicon-germanium p-channels are known for weaker negative-bias instability than silicon, and the displacement of their Fermi level from the oxide's hole traps is an accepted explanation. The net 0.3 eV used here can be rebuilt from rough values. The valence edge of germanium lies about 0.5 eV above that of silicon. At the stress field a 0.6 nm silicon cap drops 0.6 × (3.9/11.7) × 0.6 = 0.12 eV, which makes the traps cheaper again. In a rough estimate with one subband, a triangular well in half the surface field and an impenetrable wall at the edge of the channel, confinement and filling push the hole Fermi level into the valence band by 0.39 eV in germanium and 0.34 eV in silicon, which takes another 0.05 eV off the difference in trapping cost. The half-field well understates both depths by a similar amount, so only their difference should be trusted. This leaves 0.33 eV, for which the suppression is 33 instead of 23. The cap is a low barrier, not a wall: the wave function reaches into it and is less confined, which lowers the germanium value and can raise the net difference by about 0.1 eV. Since a few hundredths of an eV already matter, this budget supports a displacement of 0.3 to 0.4 eV, not a particular suppression factor. The trap density is towards the high side; the millivolts scale with it, but the ratio does not as long as the trapped charge hardly alters the field. Here the silicon shift is 2% of the oxide drop. The field is 0.6 of a rough breakdown value of 10 MV/cm. What real devices break most plainly is the assumption of a single band in equilibrium with the channel: traps in HfO₂, exchange with the gate and newly created interface states are left out. If these added, say, 2 mV to both devices, the ratio would fall from 23 to 18.2/2.7 ≈ 7.

For electron traps in an n-channel device the signs of charge and energy reverse, and the argument is the same. As a design rule, moving the band pays when it raises the trapping cost, when it leaves the Fermi level at the full operating field in a fast-falling tail, and when no other source of charge sets the floor. The numerical output follows.

Values computed for the example and the checks

```
e^2 = 1.4400 eV nm; kT at 400 K = 0.0345 eV
band width = 0.2 eV; mean cost, Si = 0.6 eV
band shift = 0.3 eV; rise of cost at rest = 0.4 eV
defect density = 1.0e+20 cm^-3
SiO2 0.8 nm (k=3.9); HfO2 2.0 nm (k=20.0)
equivalent thickness = 1.190 nm
SiO2 field = 6.0 MV/cm; drop = 0.714 V
cost lowering across SiO2 = 0.480 eV
crossover cost width^2/kT = 1.160 eV
slope bound 1/kT = 29.01 per eV
mean cost 0.12 eV: charged fraction 0.2832, slope 5.71 per eV
mean cost 0.42 eV: charged fraction 0.0226, slope 11.30 per eV
band moved 0.0 eV: threshold shift 16.1702 mV
band moved 0.1 eV: threshold shift 6.6727 mV
band moved 0.2 eV: threshold shift 2.3478 mV
band moved 0.3 eV: threshold shift 0.6974 mV
band moved 0.4 eV: threshold shift 0.1736 mV
band moved 0.5 eV: threshold shift 0.0360 mV
suppression per 0.1 eV step: 2.42 2.84 3.37 4.02 4.82
suppression by 0.3 eV = 23.19
closed formula, hot: 16.188, 0.6748 mV
closed formula, cold: 14.559, 0.5004 mV
trapped holes, Si = 6.132e+11 cm^-2
trapped holes, Ge = 2.952e+10 cm^-2
all defects in SiO2 = 8.00e+12 cm^-2
suppression, Gaussian width 0.5 eV = 2.33
suppression, Lorentzian of equal FWHM = 2.21
charged-side band, mean cost -1.2 eV:
  standing offset 293.2 mV, bias-driven change 0.0213 mV
suppression at 300 K = 25.54
suppression at 9 MV/cm = 7.85
degeneracy 2: cost change 0.0239 eV, suppression 26.10
feedback: shift/oxide drop, Si = 2.26 %
field / rough SiO2 breakdown (10 MV/cm) = 0.60
HfO2 field = 1.17 MV/cm (rough breakdown 4 MV/cm)
tunnelling: barrier 4.5 eV, mass 0.4 m_e, decay 6.87 per nm
attempt rate = 1e+13 per s
relaxation energy 2.5 eV, stress 0.001 s: 5.255, 0.1013 mV, ratio 51.85
relaxation energy 2.5 eV, stress 1000 s: 16.171, 0.6974 mV, ratio 23.19
relaxation energy 4.0 eV, stress 1000 s: 12.046, 0.3842 mV, ratio 31.36
channel holes = 1.29e+13 cm^-2
valence offset 0.5 eV; Si cap 0.6 nm drops 0.120 eV
Ge confinement, filling = 0.235, 0.155 eV
Si confinement, filling = 0.259, 0.077 eV
rough masses (normal, filling): Ge 0.2, 0.2; Si 0.28, 0.4 m_e
net shift from budget = 0.326 eV, suppression 32.91
```
